# Pad profile between retaining ring and wafer on a Pasternak foundation: a numerical check

```python
"""
Result under test: the surface of a polishing pad in the gap between a
retaining ring (x <= 0) and a wafer (x >= gap), for a Pasternak foundation
    pressure = k*w - G*w'',   decay length = sqrt(G/k),
    w = [w_ring*sinh((gap-x)/decay) + w_wafer*sinh(x/decay)] / sinh(gap/decay).
w: depth of the pad surface below its unloaded level (positive downward)
k: foundation stiffness (Pa/m);  G: shear stiffness of the foundation (N/m)
The formula needs w_ring <= w_wafer*cosh(gap/decay); otherwise the pad leaves
the wafer edge.  All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants
from scipy.linalg import solve_banded
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import ive, kve

mm, um, kPa, MPa = 1e-3, 1e-6, 1e3, 1e6

# Rough typical values for a soft porous polymer pad on a rigid platen
thickness, young, poisson = 1.3 * mm, 5.0 * MPa, 0.2
p_wafer, p_ring = 20 * kPa, 30 * kPa
gap, narrow_gap = 0.8 * mm, 0.3 * mm


def moduli(nu):
    """Shear modulus and constrained (uniaxial strain) modulus."""
    return (young / (2 * (1 + nu)),
            young * (1 - nu) / ((1 + nu) * (1 - 2 * nu)))


shear_mod, constrained_mod = moduli(poisson)
k = constrained_mod / thickness
G = shear_mod * thickness / 3
decay = np.sqrt(G / k)
w_wafer, w_ring = p_wafer / k, p_ring / k


def gap_profile(x, width, length):
    return (w_ring * np.sinh((width - x) / length)
            + w_wafer * np.sinh(x / length)) / np.sinh(width / length)


C, S = np.cosh(gap / decay), np.sinh(gap / decay)
w_min = np.sqrt(2 * w_ring * w_wafer * C - w_ring**2 - w_wafer**2) / S
x_min = decay * np.arctanh((w_ring * C - w_wafer) / (w_ring * S))
edge_force = G / decay * (w_wafer * C - w_ring) / S


def layer_surface(spacing, layers, top, nu, lateral_locked):
    """Plane-strain finite elements for the pad layer, bonded at the bottom.
    top: prescribed surface depth per column, nan where the surface is free.
    Returns surface depth and vertical nodal force per unit edge length."""
    mu, m = moduli(nu)
    elastic = np.array([[m, m - 2 * mu, 0], [m - 2 * mu, m, 0], [0, 0, mu]])
    hz = thickness / layers
    sx, sz = np.array([-1, 1, 1, -1]), np.array([-1, -1, 1, 1])
    element = np.zeros((8, 8))
    for a in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
        for b in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            dx = sx * (1 + sz * b) / 4 * 2 / spacing
            dz = sz * (1 + sx * a) / 4 * 2 / hz
            strain = np.zeros((3, 8))
            strain[0, 0::2], strain[1, 1::2] = dx, dz
            strain[2, 0::2], strain[2, 1::2] = dz, dx
            element += strain.T @ elastic @ strain * spacing * hz / 4
    columns, rows = len(top) - 1, layers + 1
    first = (np.arange(columns)[:, None] * rows + np.arange(layers)).ravel()
    nodes = first[:, None] + np.array([0, rows, rows + 1, 1])
    dofs = np.stack([2 * nodes, 2 * nodes + 1], axis=2).reshape(-1, 8)
    size = 2 * (columns + 1) * rows
    matrix = coo_matrix((np.tile(element.ravel(), len(dofs)),
                         (np.repeat(dofs, 8, axis=1).ravel(),
                          np.tile(dofs, (1, 8)).ravel())),
                        shape=(size, size)).tocsr()
    u = np.zeros((columns + 1, rows, 2))
    fixed = np.zeros(u.shape, dtype=bool)
    fixed[:, 0, :] = True
    fixed[0, :, 0] = fixed[-1, :, 0] = True
    if lateral_locked:
        fixed[:, :, 0] = True
    fixed[:, -1, 1] = ~np.isnan(top)
    u[:, -1, 1] = np.nan_to_num(top)
    flat = u.ravel()
    free = np.flatnonzero(~fixed.ravel())
    flat[free] = spsolve(matrix[free][:, free].tocsc(), -(matrix @ flat)[free],
                         permc_spec="MMD_AT_PLUS_A")
    force = (matrix @ flat).reshape(u.shape)
    return flat.reshape(u.shape)[:, -1, 1], force[:, -1, 1]


contact_length = 3.2 * mm


def gap_case(spacing, layers, nu, locked):
    """Ring, gap and wafer: gap surface depth and nodal forces on the wafer."""
    nc, ng = round(contact_length / spacing), round(gap / spacing)
    top = np.full(2 * nc + ng + 1, np.nan)
    top[:nc + 1], top[nc + ng:] = w_ring, w_wafer
    surface, force = layer_surface(spacing, layers, top, nu, locked)
    return surface[nc:nc + ng + 1], force[nc + ng:]


def edge_length(spacing, layers, nu, locked):
    """Recovery area beside one isolated edge, divided by its depth."""
    nc, nf = round(contact_length / spacing), round(6.4 * mm / spacing)
    top = np.full(nc + nf + 1, np.nan)
    top[:nc + 1] = um
    surface, _ = layer_surface(spacing, layers, top, nu, locked)
    part = surface[nc:]
    return spacing * (part.sum() - (part[0] + part[-1]) / 2) / um


# Restricted displacement: vertical, linear through the thickness
fe_step = 0.01 * mm
fe_gap, fe_force = gap_case(fe_step, 1, poisson, True)
fe_x = np.arange(len(fe_gap)) * fe_step
fe_error = np.max(abs(fe_gap - gap_profile(fe_x, gap, decay))) / w_wafer
assert fe_error < 1e-3
fe_edge_force = fe_force.sum() - p_wafer * contact_length
assert abs(fe_edge_force / edge_force - 1) < 2e-3
fe_decay = edge_length(fe_step, 1, poisson, True)
assert abs(fe_decay / decay - 1) < 1e-3


def banded(diagonal, off, rhs):
    """Solve a tridiagonal system; off[i] is the neighbour weight in row i."""
    bands = np.zeros((3, len(rhs)))
    bands[0, 1:], bands[1], bands[2, :-1] = off[:-1], diagonal, off[1:]
    return solve_banded((1, 1), bands, rhs)


step = 0.002 * mm


def contact_solution(ring_depth, width, shear):
    """Finite differences with one-sided contact under the wafer: the pad may
    not rise above the wafer face and the contact force may not pull."""
    n = round((width + 2.4 * mm) / step)
    x = np.arange(n + 1) * step
    under = x > width - step / 2
    touching = under.copy()
    for _ in range(5000):
        held = touching.copy()
        held[0] = held[-1] = True
        rhs = np.where(touching, w_wafer, 0.0)
        rhs[0], rhs[-1] = ring_depth, w_wafer
        w = banded(np.where(held, 1.0, k + 2 * shear / step**2),
                   np.where(held, 0.0, -shear / step**2), rhs)
        force = np.zeros(n + 1)
        force[1:-1] = k * w[1:-1] - shear * np.diff(w, 2) / step**2
        release = touching & (force < 0)
        attach = under & ~touching & (w < w_wafer)
        if not (release.any() or attach.any()):
            return x, w, x[np.argmax(touching)]
        touching = (touching & ~release) | attach
    raise RuntimeError("contact iteration did not settle")


# Wide gap: contact up to the wafer edge
x, w, start = contact_solution(w_ring, gap, G)
inside = x < gap + step / 2
assert abs(start - gap) < step / 2
assert np.max(abs(w[inside] - gap_profile(x[inside], gap, decay))) < 1e-4 * w_wafer
lowest = np.argmin(w[inside])
assert abs(w[lowest] - w_min) < 1e-4 * w_wafer
assert abs(x[lowest] - x_min) < 2 * step

# Detachment threshold, approached from both sides
assert abs(contact_solution(0.98 * C * w_wafer, gap, G)[2] - gap) < step / 2
assert contact_solution(1.02 * C * w_wafer, gap, G)[2] > gap + 2 * step

# Narrow gap: the pad leaves the wafer edge
narrow_limit = np.cosh(narrow_gap / decay)
assert w_ring / w_wafer > narrow_limit
contact_start = decay * np.arccosh(w_ring / w_wafer)
xn, wn, start_n = contact_solution(w_ring, narrow_gap, G)
assert abs(start_n - contact_start) < 2 * step
loose = xn < contact_start
assert np.max(abs(wn[loose] - w_wafer * np.cosh((contact_start - xn[loose]) / decay))) \
    < 1e-3 * w_wafer
clearance = w_wafer * (np.cosh((contact_start - narrow_gap) / decay) - 1)

# Winkler limit: shear stiffness reduced ten-thousandfold
xw, ww, _ = contact_solution(w_ring, gap, G * 1e-4)
winkler_mid = ww[round(gap / 2 / step)]
assert abs(winkler_mid) < 1e-6 * w_wafer

# Full plane-strain elasticity, lateral motion free, three meshes
meshes = (0.1 * mm, 0.05 * mm, 0.025 * mm)
mids, lengths = [], []
for h in meshes:
    surface, wafer_force = gap_case(h, round(thickness / h), poisson, False)
    mids.append(surface[len(surface) // 2])
    lengths.append(edge_length(h, round(thickness / h), poisson, False))
least_pressure = np.min(wafer_force[:-1]) / meshes[-1]
assert abs(mids[2] - mids[1]) < abs(mids[1] - mids[0])
assert abs(mids[2] - mids[1]) < 0.03 * w_wafer
mid = gap_profile(gap / 2, gap, decay)

# Nearly incompressible pad at the same edge depths
nu_high = 0.45
mu_h, m_h = moduli(nu_high)
decay_high = thickness * np.sqrt(mu_h / (3 * m_h))
mid_high = gap_profile(gap / 2, gap, decay_high)
high_surfaces = [gap_case(h, round(thickness / h), nu_high, False)[0]
                 for h in meshes[1:]]
fe_high = [s[len(s) // 2] for s in high_surfaces]

# Asperities as springs in series with the pad, same interior pressures
asperity = 5 * kPa / um
xa = np.arange(-round(3 * mm / step), round((gap + 3 * mm) / step) + 1) * step
weight = np.where((xa < -step / 2) | (xa > gap + step / 2), 1.0, 0.0)
weight[np.argmin(abs(xa))] = weight[np.argmin(abs(xa - gap))] = 0.5
interior = np.where(xa < gap / 2, w_ring, w_wafer)
diag = k + asperity * weight + 2 * G / step**2
off = np.full(len(xa), -G / step**2)
rhs = weight * (k + asperity) * interior
diag[0] = diag[-1] = 1.0
off[0] = off[-1] = 0.0
rhs[0], rhs[-1] = w_ring, w_wafer
rough = banded(diag, off, rhs)
rough_edge = rough[np.argmin(abs(xa - gap))]
rough_mid = rough[np.argmin(abs(xa - gap / 2))]
edge_pressure = p_wafer + asperity * (w_wafer - rough_edge)
spread = np.sqrt(G / (k + asperity))

# Viscous loss in the springs, pad moving from ring to wafer
loss = 0.1
roots = np.roots([G, -k * loss * decay, -k])
after_ring, before_wafer = -1 / roots.min(), 1 / roots.max()

# Slurry pressure in the gap
slurry = 2 * kPa
slurry_shift = slurry / k * (1 - 1 / np.cosh(gap / (2 * decay)))

# Circular wafer edge
radius = 150 * mm


def radial_pair(r):
    q, q0 = r / decay, radius / decay
    return [ive(0, q) * np.exp(q - q0), kve(0, q) * np.exp(q0 - q)]


amplitudes = np.linalg.solve([radial_pair(radius), radial_pair(radius + gap)],
                             [w_wafer, w_ring])
curved_mid = np.dot(radial_pair(radius + gap / 2), amplitudes)

# Mean loads prescribed instead of interior pressures (strip geometry)
ring_width, t = 25 * mm, G / decay
loaded_ring, loaded_wafer = np.linalg.solve(
    [[k * ring_width + t + t * C / S, -t / S],
     [-t / S, k * radius + t * C / S]],
    [p_ring * ring_width, p_wafer * radius])


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Pad thickness", thickness / mm, "mm")
show("Young's modulus", young / MPa, "MPa")
show("Poisson ratio", poisson)
show("Interior pressure, wafer", p_wafer / kPa, "kPa")
show("Interior pressure, ring", p_ring / kPa, "kPa")
show("Shear modulus", shear_mod / MPa, "MPa")
show("Constrained modulus", constrained_mod / MPa, "MPa")
show("Foundation stiffness k", k / (kPa / um), "kPa/um")
show("Shear stiffness G", G, "N/m")
show("Decay length", decay / mm, "mm")
show("Decay length converted", decay / constants.angstrom, "angstrom")
show("Depth under wafer", w_wafer / um, "um")
show("Depth under ring", w_ring / um, "um")
show("Wide gap", gap / mm, "mm")
for position in (0.2, 0.4, 0.6):
    show(f"Depth at x = {position} mm",
         gap_profile(position * mm, gap, decay) / um, "um")
show("Shallowest depth in gap", w_min / um, "um")
show("Its position from ring", x_min / mm, "mm")
show("Rise above wafer plane", (w_wafer - w_min) / um, "um")
show("Wafer-edge line force", edge_force, "N/m")
show("Largest depth ratio for edge contact, wide gap", C)
show("Actual depth ratio ring/wafer", w_ring / w_wafer)
show("Restricted FE: profile error / wafer depth", fe_error, "", 2)
show("Restricted FE: line force", fe_edge_force, "N/m")
show("Restricted FE: edge recovery length", fe_decay / mm, "mm")
show("Mid-gap depth with G/10000 (Winkler limit)", winkler_mid / um, "um", 2)
show("Narrow gap", narrow_gap / mm, "mm")
show("Largest depth ratio for edge contact, narrow gap", narrow_limit)
show("Contact start from ring, formula", contact_start / mm, "mm")
show("Contact start from ring, contact solver", start_n / mm, "mm")
show("Detached width of wafer", (contact_start - narrow_gap) / mm, "mm")
show("Clearance at wafer edge", clearance / um, "um")
for h, m_depth, length in zip(meshes, mids, lengths):
    print(f"Full elasticity, mesh {h/mm:.3f} mm: mid-gap depth "
          f"{m_depth/um:.3f} um, edge recovery length {length/mm:.4f} mm")
show("Last mesh shift of mid-gap depth", (mids[2] - mids[1]) / um, "um", 2)
show("Last mesh shift of recovery length", (lengths[2] - lengths[1]) / mm, "mm", 2)
show("Full elasticity: least pressure on wafer", least_pressure / kPa, "kPa")
show("Poisson ratio 0.45: Pasternak decay length", decay_high / mm, "mm")
show("Poisson ratio 0.45: Pasternak mid-gap depth", mid_high / um, "um")
show("Poisson ratio 0.45: full elasticity mid-gap depth", fe_high[1] / um, "um")
show("Poisson ratio 0.45: its last mesh shift", (fe_high[1] - fe_high[0]) / um, "um", 2)
show("Asperity stiffness (rough)", asperity / (kPa / um), "kPa/um")
show("Asperities: spreading length of line force", spread / mm, "mm")
show("Asperities: wafer-edge pressure", edge_pressure / kPa, "kPa")
show("Asperities: pad depth at wafer edge", rough_edge / um, "um")
show("Asperities: mid-gap depth", rough_mid / um, "um")
show("Loss tangent (rough)", loss)
show("Viscous loss: decay length after ring", after_ring / mm, "mm")
show("Viscous loss: decay length before wafer", before_wafer / mm, "mm")
print(f"Slurry pressure {slurry/kPa:.1f} kPa (rough): mid-gap shift {slurry_shift/um:.3f} um")
print(f"Wafer radius {radius/mm:.0f} mm: mid-gap shift {(curved_mid-mid)/um:.2g} um")
print(f"Prescribed loads, ring width {ring_width/mm:.0f} mm: depth change "
      f"ring {100*(loaded_ring/w_ring-1):.2f} %, wafer {100*(loaded_wafer/w_wafer-1):.2f} %")
show("Compressive strain under ring", 100 * w_ring / thickness, "%", 3)
show("Largest slope in gap, Pasternak profile", (w_ring * C - w_wafer) / (S * decay), "", 3)
print("PASS")
```

Output:

```
Pad thickness: 1.3 mm
Young's modulus: 5 MPa
Poisson ratio: 0.2
Interior pressure, wafer: 20 kPa
Interior pressure, ring: 30 kPa
Shear modulus: 2.083 MPa
Constrained modulus: 5.556 MPa
Foundation stiffness k: 4.274 kPa/um
Shear stiffness G: 902.8 N/m
Decay length: 0.4596 mm
Decay length converted: 4.596e+06 angstrom
Depth under wafer: 4.68 um
Depth under ring: 7.02 um
Wide gap: 0.8 mm
Depth at x = 0.2 mm: 5.104 um
Depth at x = 0.4 mm: 4.169 um
Depth at x = 0.6 mm: 4.036 um
Shallowest depth in gap: 3.996 um
Its position from ring: 0.5348 mm
Rise above wafer plane: 0.684 um
Wafer-edge line force: 4.785 N/m
Largest depth ratio for edge contact, wide gap: 2.938
Actual depth ratio ring/wafer: 1.5
Restricted FE: profile error / wafer depth: 1.1e-05
Restricted FE: line force: 4.785 N/m
Restricted FE: edge recovery length: 0.4596 mm
Mid-gap depth with G/10000 (Winkler limit): 3.7e-37 um
Narrow gap: 0.3 mm
Largest depth ratio for edge contact, narrow gap: 1.221
Contact start from ring, formula: 0.4423 mm
Contact start from ring, contact solver: 0.442 mm
Detached width of wafer: 0.1423 mm
Clearance at wafer edge: 0.2263 um
Full elasticity, mesh 0.100 mm: mid-gap depth 2.624 um, edge recovery length 0.2576 mm
Full elasticity, mesh 0.050 mm: mid-gap depth 2.547 um, edge recovery length 0.2454 mm
Full elasticity, mesh 0.025 mm: mid-gap depth 2.508 um, edge recovery length 0.2393 mm
Last mesh shift of mid-gap depth: -0.039 um
Last mesh shift of recovery length: -0.0061 mm
Full elasticity: least pressure on wafer: 19.94 kPa
Poisson ratio 0.45: Pasternak decay length: 0.2263 mm
Poisson ratio 0.45: Pasternak mid-gap depth: 1.941 um
Poisson ratio 0.45: full elasticity mid-gap depth: -2.381 um
Poisson ratio 0.45: its last mesh shift: -0.1 um
Asperity stiffness (rough): 5 kPa/um
Asperities: spreading length of line force: 0.312 mm
Asperities: wafer-edge pressure: 26.56 kPa
Asperities: pad depth at wafer edge: 3.368 um
Asperities: mid-gap depth: 2.824 um
Loss tangent (rough): 0.1
Viscous loss: decay length after ring: 0.4832 mm
Viscous loss: decay length before wafer: 0.4372 mm
Slurry pressure 2.0 kPa (rough): mid-gap shift 0.134 um
Wafer radius 150 mm: mid-gap shift 0.0011 um
Prescribed loads, ring width 25 mm: depth change ring -3.23 %, wafer -0.16 %
Compressive strain under ring: 0.54 %
Largest slope in gap, Pasternak profile: 0.0126
PASS
```
